# Eigenchannels and Zero-Temperature Shot Noise in a Symmetry-Filtering Tunnel Junction

In a model magnetic tunnel junction, electrons at zero transverse wavevector arrive in three orbital channels, one of symmetry $\Delta_1$ and two of symmetry $\Delta_5$. Their probabilities of crossing the barrier are 0.1257, 0.0520 and 0.0520. If each channel were an independent random trial, the noise would be proportional to $\sum_j p_j(1-p_j)=0.2084$. The noise of the same junction, computed from the current operator, is proportional to 0.1831. The independent-trial value is 14 % too large, although every $p_j$ is correct. The theorem below identifies the probabilities for which the independent-trial formula does give the noise.

## Setting and assumptions

A conductor connects a left lead L and a right lead R, with $N_L$ and $N_R$ open channels. Spin is part of the channel label, so the conductance unit is $e^2/h$. The assumptions are:

1. Electrons do not interact and scatter elastically and coherently.
2. Each lead is fed by an equilibrium reservoir, independent of the other.
3. The scattering matrix is constant over the energy window opened by the bias $V$.

Let $a$ and $b$ collect the incoming and outgoing amplitudes, normalised so that $|a_j|^2$ is a particle flux. Then

$$
b=Sa,\qquad S=\begin{pmatrix} r & t'\\ t & r'\end{pmatrix}.
$$

The matrix $t$ carries electrons from left to right. Flux conservation for every $a$ gives $S^\dagger S=1$. Since $S$ is square, $SS^\dagger=1$ too. The upper left blocks of these equations are

$$
r^\dagger r+t^\dagger t=1,\qquad rr^\dagger+t't'^\dagger=1. \tag{1}
$$

The current $I$ is $e>0$ times the particle flow from left to right; the sign of the electron charge drops out of the noise. With $\Delta I=I-\langle I\rangle$, the one-sided noise at zero frequency is

$$
S_I=2\int_{-\infty}^{\infty}dt\,\langle\Delta I(t)\,\Delta I(0)\rangle .
$$

In this convention uncorrelated charges $e$ give the Poisson value $2e|I|$.

**Theorem.** Let $T_n$ be the eigenvalues of $t^\dagger t$. Under assumptions 1 to 3, at zero temperature,

$$
I=\frac{e^2V}{h}\sum_nT_n,\qquad
S_I=\frac{2e^3|V|}{h}\sum_nT_n(1-T_n). \tag{2}
$$

Time-reversal symmetry is not required.

## Lemma 1: eigenchannels

**Lemma 1.** There are unitary matrices $U$ and $V_{\rm in}$ such that $t=U\Sigma V_{\rm in}^\dagger$, where $\Sigma$ has the entries $\sqrt{T_n}$ on its diagonal and zeros elsewhere. Moreover $0\le T_n\le1$, and $V_{\rm in}^\dagger r^\dagger rV_{\rm in}$ is diagonal with entries $1-T_n$.

*Proof.* The matrix $t^\dagger t$ is Hermitian, so it has orthonormal eigenvectors $v_n$ with $t^\dagger tv_n=T_nv_n$, numbered in order of decreasing $T_n$. Multiplying by $v_n^\dagger$ gives $T_n=|tv_n|^2\ge0$. For $T_n>0$ define $u_n=tv_n/\sqrt{T_n}$. These vectors are orthonormal:

$$
u_m^\dagger u_n=\frac{v_m^\dagger t^\dagger tv_n}{\sqrt{T_mT_n}}
=\frac{T_n\delta_{mn}}{\sqrt{T_mT_n}}=\delta_{mn}.
$$

If $T_n=0$, then $|tv_n|^2=0$ and $tv_n=0$. Complete the $u_n$ to an orthonormal basis of the right lead. With the $v_n$ as columns of $V_{\rm in}$ and the $u_n$ as columns of $U$, we have $tV_{\rm in}=U\Sigma$, which is the stated decomposition. It also holds for $N_L\ne N_R$.

By (1), $r^\dagger rv_n=(1-T_n)v_n$. Hence $|rv_n|^2=1-T_n\ge0$, which gives $T_n\le1$, and the matrix $r^\dagger r$ is diagonal in the same basis. $\square$

An electron sent in along $v_n$ leaves in $\sqrt{T_n}\,u_n$ on the right and in $rv_n$ on the left. For different $n$ the outgoing parts are orthogonal on each side separately. Each eigenchannel is therefore a beam splitter of its own. The vectors $v_n$ and $u_n$ generally differ: the first describe incoming waves on the left, the second outgoing waves on the right. They can differ even when the two interfaces are alike.

## Lemma 2: noise from the current operator

**Lemma 2.** Let $P_L$ project on the left channels, let $f$ be the diagonal matrix of reservoir occupations, and let $A=P_L-S^\dagger P_LS$. Then

$$
\langle I\rangle=\frac eh\int dE\,{\rm Tr}[fA],\qquad
S_I=\frac{2e^2}{h}\int dE\,{\rm Tr}\big[fA(1-f)A\big]. \tag{3}
$$

*Proof.* Let $a_\alpha(E)$ now be operators with $\{a_\alpha(E),a_\beta^\dagger(E')\}=\delta_{\alpha\beta}\delta(E-E')$. A channel of velocity $v$ enters the field operator with the factor $1/\sqrt{hv}$, which follows from $dk=dE/(\hbar v)$. The current through a cross-section of the left lead is the incoming minus the outgoing flux:

$$
I(t)=\frac eh\int dE\,dE'\,e^{i(E-E')t/\hbar}\sum_{\alpha\beta}a_\alpha^\dagger(E)A_{\alpha\beta}(E,E')a_\beta(E').
$$

Here $A(E,E')=P_L-S^\dagger(E)P_LS(E')$, because the outgoing operators are $b=Sa$. Terms mixing incoming and outgoing waves, and differences between $v(E)$ and $v(E')$, vanish as $E'\to E$. The time integral below selects that limit.

The mean follows from $\langle a_\alpha^\dagger(E)a_\beta(E')\rangle=\delta_{\alpha\beta}\delta(E-E')f_\alpha(E)$. For the fluctuations, Wick's theorem for independent reservoirs leaves one pairing after subtraction of the product of means: the first creation operator with the last annihilation operator, giving $f_\alpha(E)$, and the inner two, giving $1-f_\beta(E')$. Therefore

$$
\langle\Delta I(t)\Delta I(0)\rangle=\frac{e^2}{h^2}\int dE\,dE'\,e^{i(E-E')t/\hbar}
\sum_{\alpha\beta}f_\alpha(E)A_{\alpha\beta}(E,E')[1-f_\beta(E')]A_{\beta\alpha}(E',E).
$$

Since $\int dt\,e^{i(E-E')t/\hbar}=h\,\delta(E-E')$, one factor $1/h$ cancels. The convention supplies the factor 2. $\square$

## Proof of the theorem

The upper row of $S$ is $(r,\ t')$, so

$$
A=\begin{pmatrix}1-r^\dagger r & -r^\dagger t'\\ -t'^\dagger r & -t'^\dagger t'\end{pmatrix}
=\begin{pmatrix}t^\dagger t & -r^\dagger t'\\ -t'^\dagger r & -t'^\dagger t'\end{pmatrix}.
$$

Take $V>0$, with the left reservoir filled to an energy $eV$ above the right one. Below the window $1-f=0$; above it $f=0$. Neither region contributes to the noise. Inside the window $f=P_L$, and (3) contains

$$
\begin{aligned}
{\rm Tr}[A_{LR}A_{RL}]&={\rm Tr}[r^\dagger t't'^\dagger r]
={\rm Tr}[r^\dagger(1-rr^\dagger)r]\\
&={\rm Tr}[r^\dagger r(1-r^\dagger r)]
={\rm Tr}[(1-t^\dagger t)\,t^\dagger t]=\sum_nT_n(1-T_n).
\end{aligned}
$$

The second and fourth equalities use (1). The energy integral multiplies this by $eV$. Reversing the bias exchanges the two factors under the trace, so the result depends on $|V|$.

For the mean current, ${\rm Tr}\,t'^\dagger t'={\rm Tr}(1-rr^\dagger)={\rm Tr}(1-r^\dagger r)={\rm Tr}\,t^\dagger t$. Below the window the two leads cancel; inside it the left lead contributes $\sum_nT_n$. This proves (2). $\square$

If $S$ varies over the window, assumption 3 is dropped and $|eV|\sum_nT_n(1-T_n)$ becomes $\int dE\sum_nT_n(E)[1-T_n(E)]$. Inelastic scattering inside the conductor invalidates (1), and interactions beyond a static mean field generally invalidate the Wick pairing.

This energy-integrated form was tested without using scattering states for the time evolution. A two-leg lattice had hopping $-1$ along the legs, coupling 0.3 between them, and 200 columns on each side of a junction with hopping matrix $-\begin{pmatrix}0.7&0.1\\0.3&0.4\end{pmatrix}$. The left half started full and the right half empty. Over long times the variance of the transferred electron number grows at the rate $S_I/(2e^2)$. Between times 90 and 180, in units of $\hbar$ over the hopping, it grew at 0.1608 per unit time. The integral over $T_n(E)$ gives 0.1609. The mean grew at 0.7156 by both routes.

## Remarks on the result

**Why symmetry probabilities fail.** Write $M=t^\dagger t$ and $p_j=M_{jj}=\sum_i|t_{ij}|^2$. Since ${\rm Tr}M^2=\sum_jp_j^2+\sum_{i\ne j}|M_{ij}|^2$,

$$
\sum_nT_n(1-T_n)={\rm Tr}M-{\rm Tr}M^2
=\sum_jp_j(1-p_j)-\sum_{i\ne j}|M_{ij}|^2. \tag{4}
$$

The element $M_{ij}$ is the overlap of the transmitted waves launched from channels $i$ and $j$. If they overlap, the Pauli principle prevents the two electrons from being transmitted independently, and the noise falls. The sum of $p_j(1-p_j)$ is correct when all these overlaps vanish, and otherwise too large. A table of $|t_{ij}|^2$ is in general insufficient, because $M_{ij}$ also depends on phases.

**Limits.** The Fano factor is

$$
F=\frac{S_I}{2e|I|}=1-\frac{\sum_nT_n^2}{\sum_nT_n}\ge1-T_{\max}.
$$

The inequality follows from $T_n^2\le T_{\max}T_n$. If every $T_n\ll1$, transmission events are rare and $F\to1$. A fully open eigenchannel carries current without noise, because each filled incoming state delivers its electron with certainty. A channel with $T_n=1/2$ contributes the maximum, $1/4$.

**Finite temperature.** Let $S$ be constant also over the several $kT$ around the two Fermi levels where the occupations vary. All four blocks of $A$ now contribute. The diagonal ones both give $\sum_nT_n^2$, since ${\rm Tr}(t'^\dagger t')^2={\rm Tr}(1-rr^\dagger)^2={\rm Tr}(1-r^\dagger r)^2$, and each is multiplied by $\int f(1-f)\,dE=kT$. For the others, the Fermi functions obey $f_R(1-f_L)=e^{-eV/kT}f_L(1-f_R)$, while $f_L(1-f_R)-f_R(1-f_L)=f_L-f_R$. Hence

$$
f_L(1-f_R)+f_R(1-f_L)=(f_L-f_R)\coth\frac{eV}{2kT}.
$$

With $\int(f_L-f_R)\,dE=eV$,

$$
S_I=\frac{2e^2}{h}\Big[2kT\sum_nT_n^2+eV\coth\Big(\frac{eV}{2kT}\Big)\sum_nT_n(1-T_n)\Big]. \tag{5}
$$

For $V\to0$, $eV\coth(eV/2kT)\to2kT$, and (5) becomes $4kTG$, the equilibrium noise of the conductance $G$. It returns to (2) when $kT\ll e|V|$ and also $2kT\sum_nT_n^2\ll e|V|\sum_nT_n(1-T_n)$. The second condition is the stricter one when the channels are nearly open.

## Example: a symmetry filter with a mixing interface

The model is patterned on the majority spin of an ultrathin Fe/MgO/Fe junction with parallel magnetisations, but with a distorted left interface and with only the $\Delta_1$ and $\Delta_5$ channels kept. Without spin-orbit coupling, an ideal interface has a fourfold axis along the junction normal and mirror planes containing it. At zero transverse wavevector these symmetries forbid mixing of $\Delta_1$ with $\Delta_5$ and of the two $\Delta_5$ channels with each other; the symmetry probabilities would then be the eigenchannel ones. Here a uniform sideways shift of the interface atoms is assumed to break that symmetry while conserving the transverse wavevector. The mixing strength is illustrative, and the other parameters are round and rough:

- $\Delta_1$: Fermi energy 4 eV above the band bottom, barrier height 1 eV, barrier mass $0.4\,m_0$
- $\Delta_5$, two channels: Fermi energy 2 eV, barrier height 2 eV, barrier mass $m_0$
- barrier thickness $d=0.42$ nm, about two atomic layers

The lead mass is $m_0$. Wavefunctions and $\psi'/m$ are continuous at the right interface. At the left interface a potential $W\delta(z)$ adds a jump $(2m_0/\hbar^2)W\psi$ to $m_0\psi'/m$. The matrix $W$ couples $\Delta_1$ to $(\Delta_{5a}+\Delta_{5b})/\sqrt2$ with strength 0.4 eV nm.

At zero transverse wavevector the singular values give $T_n=0.2155$, 0.0091 and 0.0051. Thus

$$
\sum_nT_n=0.2296,\quad \sum_nT_n^2=0.0465,\quad F=\frac{0.2296-0.0465}{0.2296}=0.797.
$$

The second eigenchannel is the combination $(\Delta_{5a}-\Delta_{5b})/\sqrt2$, which $W$ leaves alone. Its transmission can be found by hand, because its lead wavevector $k$ equals its decay constant $\kappa=7.25$ nm$^{-1}$. Matching to $\tau e^{ik(z-d)}$ on the right gives $\psi=\tau[\cosh\kappa(z-d)+i\sinh\kappa(z-d)]$ in the barrier. The incoming amplitude is

$$
\tfrac12\Big[\psi(0)+\frac{\psi'(0)}{ik}\Big]=\tau\cosh\kappa d .
$$

Therefore $T=1/\cosh^2\kappa d\simeq0.009$, as found.

The leading eigenchannel has $\Delta_1$ weight 0.57 on entry and 0.98 on exit. The reason is visible in the probabilities for leaving as $\Delta_1$: 0.1217 from $\Delta_1$ and 0.0450 from each $\Delta_5$ channel. They sum to 0.2117, or 92 % of all transmission. The interface turns part of the incoming $\Delta_5$ wave into $\Delta_1$, which decays more slowly, at 3.24 nm$^{-1}$. Keeping this row of $t$ alone makes $t^\dagger t$ a matrix of rank one. Its single incoming vector has $\Delta_1$ weight $0.1217/0.2117=0.575$.

The same approximation explains the opening discrepancy. Its off-diagonal part is

$$
4(0.1217)(0.0450)+2(0.0450)^2\simeq0.026,
$$

against the full value 0.0253. By (4), $0.2084-0.0253=0.1831$.

For a pillar 20 nm across, transverse wavevector is taken as conserved, so eigenchannels are found at each value and summed with density area$/(2\pi)^2$. The symmetry labels and the mixing are kept at all transverse wavevectors, which is a model choice; strict $\Delta_1$ and $\Delta_5$ labels belong to zero transverse wavevector. The density also neglects the sideways quantisation of so narrow a pillar; hard side walls would lower both sums below by 4 to 5 %. The sums are $\sum_nT_n=88.4$ and $\sum_nT_n(1-T_n)=79.3$. At 2 mV,

$$
R=\frac{h}{e^2}\frac1{88.4}=292\ \Omega,\qquad
I=\frac{2\ {\rm mV}}{292\ \Omega}=6.85\ \mu{\rm A},\qquad
F=\frac{79.3}{88.4}=0.90 .
$$

The Poisson noise is $2.20\times10^{-24}$ A$^2$/Hz and the shot noise is $1.97\times10^{-24}$ A$^2$/Hz, or 1.40 pA/$\sqrt{\rm Hz}$. With all other parameters fixed, barriers of 0.63 and 1.05 nm give $F=0.972$ and 0.998: as the transmissions fall, the noise approaches the Poisson value.

## The model beside a real junction

The example has a resistance-area product of 0.092 $\Omega\,\mu$m$^2$; the same model with a 1.05 nm barrier gives 19 $\Omega\,\mu$m$^2$. A continuous 0.42 nm film is hard to make; pinholes and localised states are not modelled. The zero-temperature formula fails at room temperature: at 2 mV, (5) gives 29 times the zero-temperature noise at 300 K, but 1.01 times at 1 K. If the quoted heights were bare ones, image forces would lower them by 0.79 eV at mid-barrier for permittivity 3. Applied throughout the barrier, this shift multiplies the conductance by 1.8 and gives $F=0.84$. The lowering is stronger nearer the interfaces, so the full image profile would raise the conductance further. Doubling the transverse barrier mass multiplies the conductance by 2.0, with $F=0.89$. A minority spin carrying the two $\Delta_5$ channels, with unchanged parameters and no mixing, adds 8 % to the conductance and makes the total $F=0.90$.

Smaller corrections are a 0.13 % change of the noise sum for an energy shift equal to the full bias, and, at fixed voltage across the junction itself, a 2 % reduction of measured noise by a spreading resistance of 2.5 $\Omega$ in one lead, or 3 % if both leads have it. The barrier field, 0.05 MV/cm, is far below a rough breakdown scale of 10 MV/cm. The current density, $2\times10^6$ A/cm$^2$, is within the rough range where spin torque can disturb the magnetisation, so the assumed fixed parallel state needs checking. For $1/f$ noise $\alpha I^2/(\text{area}\times\text{frequency})$ with an assumed $\alpha=10^{-10}$ $\mu$m$^2$, the crossing with shot noise lies at 7.6 MHz. A measurement of the white level should lie well above this and well below $eV/h=484$ GHz. The numerical output lists the remaining values.

## Numbers as computed

```
Lattice test, rates in hopping/hbar:
 mean charge rate: evolved 0.7156, from T_n 0.7156
 variance rate: evolved 0.1608, from T_n 0.1609
Inputs: barrier 0.42 nm, interface mixing 0.4 eV nm
 Delta1: Fermi 4.0 eV, height 1.0 eV, mass 0.4 m0
 Delta5: Fermi 2.0 eV, height 2.0 eV, mass 1.0 m0
 decay constants: Delta1 3.24, Delta5 7.25 1/nm
At k_par = 0 (dimensionless):
 |t_ij|^2, rows out, columns in (Delta1, Delta5a, Delta5b):
  0.12172  0.04498  0.04498
  0.00197  0.00628  0.00073
  0.00197  0.00073  0.00628
 T_n: 0.21547, 0.00906, 0.00512
 uncoupled Delta5 partner, analytic T: 0.00906
 Delta1 weight of leading eigenchannel: in 0.5731, out 0.9820
 input probabilities p_j: 0.12566, 0.05199, 0.05199
 sum T_n 0.22964, sum T_n(1-T_n) 0.18311, F 0.7974
 symmetry-basis sum p(1-p) 0.20844, off-diagonal part 0.02534
 symmetry-basis noise too large by 13.84 %
Pillar: diameter 20 nm, bias 2 mV, temperature 1 K
 sum T_n 88.41, sum T_n(1-T_n) 79.35
 resistance 292.0 ohm, resistance-area 0.0917 ohm um2
 current 6.85 uA, Poisson noise 2.195e-24 A2/Hz
 shot noise 1.970e-24 A2/Hz = 1.40 pA/sqrt(Hz), F 0.8975
 barrier 0.63 nm: resistance-area 0.641 ohm um2, F 0.97246
 barrier 1.05 nm: resistance-area 19.439 ohm um2, F 0.99814
Neglected effects:
 noise at 1 K / zero-temperature noise: 1.010
 noise at 300 K / zero-temperature noise: 28.818
 noise sum change for energy shift of full bias: 0.126 %
 image lowering at mid-barrier (permittivity 3): 0.79 eV
  with it: conductance x 1.83, F 0.8386
 transverse barrier mass doubled: conductance x 1.964, F 0.8866
 minority spin (Delta5 only): conductance 7.75 % of majority
  F with both spins: 0.9045
 spreading resistance 2.50 ohm (resistivity 10 uohm cm)
  measured noise factor: 0.983
 1/f corner 7.6 MHz (parameter 1e-10 um2)
 quantum frequency eV/h: 484 GHz
 barrier field 0.0476 MV/cm
 current density 2.18e+06 A/cm2
```
